# Frank's Hollow-Core Radius and the Square Law for SiC Micropipes, part 1

(Sections cited here and not found follow in the second part.)

## Energy balance of a hollow screw dislocation

A silicon carbide crystal grown from the vapour along its hexagonal axis can contain narrow empty tubes, called micropipes, that run along the growth direction. Each tube lies on the line of a screw dislocation whose Burgers vector is several times the lattice repeat $c$. An empty tube has an internal surface, and surface costs energy. The crystal could save that cost by filling the tube, so something must be gained by leaving it empty. The gain is elastic: the most strongly sheared material around a screw dislocation lies next to its line, and removing that material removes its strain energy. The balance between the two energies sets a radius, and the way each depends on the Burgers vector sets how that radius changes from one micropipe to another.

### The model

Let the dislocation line and the Burgers vector, of magnitude $b$, lie along the $z$ axis, which is the $c$ axis of the crystal. The crystal occupies the region $r<\rho<R$, where $\rho=\sqrt{x^2+y^2}$, $r$ is the radius of the hole and $R\gg r$ is an outer radius. Energies are taken per unit length of line, and the cylinder is held against twisting about its axis. The following assumptions define the model.

1. The crystal is linearly elastic up to the wall.
2. The surface energy $\gamma$ per unit area of wall is constant. It depends neither on the radius nor on the strain of the wall.
3. The wall can exchange atoms with its surroundings, and unstrained crystal is in equilibrium with the vapour. Moving bulk crystal out of the hole then costs nothing apart from the new surface.
4. The Burgers vector stays fixed while the radius adjusts.

### Displacement and stress

A circuit around the line must raise the displacement by $b$. The simplest field that does so is

$$u_z=\frac{b\,\theta}{2\pi},\qquad u_x=u_y=0, \tag{1}$$

where $\theta$ is the polar angle. From $\tan\theta=y/x$ one has $\partial\theta/\partial x=-y/\rho^2$ and $\partial\theta/\partial y=x/\rho^2$, so the two non-zero displacement gradients are

$$\frac{\partial u_z}{\partial x}=-\frac{b}{2\pi}\frac{y}{\rho^2},\qquad
\frac{\partial u_z}{\partial y}=\frac{b}{2\pi}\frac{x}{\rho^2}. \tag{2}$$

In a hexagonal crystal with its axis along $z$, these two shears produce no other stresses than the two corresponding shear stresses, and both have the same elastic constant $c_{44}$. Writing $\mu=c_{44}$,

$$\sigma_{xz}=\mu\frac{\partial u_z}{\partial x},\qquad
\sigma_{yz}=\mu\frac{\partial u_z}{\partial y}. \tag{3}$$

The anisotropy of SiC therefore enters this problem through the choice of modulus and in no other way.

The field must satisfy force balance inside the crystal. Since nothing depends on $z$, the $x$ and $y$ components are satisfied trivially, and the $z$ component requires

$$\frac{\partial\sigma_{xz}}{\partial x}+\frac{\partial\sigma_{yz}}{\partial y}
=\frac{\mu b}{2\pi}\left(\frac{2xy}{\rho^4}-\frac{2xy}{\rho^4}\right)=0, \tag{4}$$

which holds. The wall of the hole must also be free of traction. Its normal is along $(x,y,0)$, and the traction component along $z$ is proportional to

$$x\sigma_{xz}+y\sigma_{yz}=\frac{\mu b}{2\pi\rho^2}(-xy+xy)=0. \tag{5}$$

The same result holds on every coaxial cylinder, whatever its radius. This has a useful consequence. If a hole is opened or widened, the new wall is already free of traction, so the remaining crystal does not relax. The energy released is just the energy stored in the material that was removed.

### Elastic and surface energy

The strain energy density is half of stress times strain. From (2) and (3),

$$w(\rho)=\frac{\mu}{2}\left[\left(\frac{\partial u_z}{\partial x}\right)^2+\left(\frac{\partial u_z}{\partial y}\right)^2\right]
=\frac{\mu}{2}\,\frac{b^2}{4\pi^2}\,\frac{x^2+y^2}{\rho^4}
=\frac{\mu b^2}{8\pi^2\rho^2}. \tag{6}$$

A ring between $\rho$ and $\rho+d\rho$ has volume $2\pi\rho\,d\rho$ per unit length. Integration gives

$$E_{\rm el}=\int_r^R \frac{\mu b^2}{8\pi^2\rho^2}\,2\pi\rho\,d\rho
=\frac{\mu b^2}{4\pi}\int_r^R\frac{d\rho}{\rho}
=A\ln\frac{R}{r},\qquad A\equiv\frac{\mu b^2}{4\pi}. \tag{7}$$

The quantity $A$ is an energy per length. The logarithm says that each equal ratio of radii contains the same energy: as much is stored between 1 and 10 nm as between 10 and 100 nm.

The wall has area $2\pi r$ per unit length. The displacement (1) moves each point of the wall parallel to the axis, by an amount that depends on $\theta$ alone. This shears the cylindrical surface within itself and leaves its area unchanged, so the surface energy is $2\pi r\gamma$ with no correction for the displacement. The total energy is

$$E(r)=A\ln\frac{R}{r}+2\pi\gamma r. \tag{8}$$

### The equilibrium radius

Differentiating (8) with respect to $r$ at fixed $b$ and $R$ gives

$$\frac{dE}{dr}=-\frac{A}{r}+2\pi\gamma. \tag{9}$$

The first term is the strain energy released by widening the hole, and the second is the cost of the extra wall. They cancel at $r=A/(2\pi\gamma)$. Inserting $A$ from (7),

$$\boxed{\,r_F=\frac{\mu b^2}{8\pi^2\gamma}\,} \tag{10}$$

This is Frank's radius. Since $A=2\pi\gamma r_F$, equation (9) can be written as

$$\frac{dE}{dr}=2\pi\gamma\left(1-\frac{r_F}{r}\right), \tag{11}$$

which is negative for $r<r_F$ and positive for $r>r_F$. Within the model the stationary point is therefore the minimum over all radii. A narrower hole widens and a wider one fills in. The outer radius has dropped out because it adds only a constant to (8).

The energy at the minimum follows from (8) with $2\pi\gamma r_F=A$:

$$E_{\min}=A\left(\ln\frac{R}{r_F}+1\right). \tag{12}$$

Subtracting this from (8), and using $2\pi\gamma r=A\,r/r_F$, gives the cost of a wrong radius:

$$E(r)-E_{\min}=A\left(\frac{r}{r_F}-1-\ln\frac{r}{r_F}\right). \tag{13}$$

For a small relative error $\delta=r/r_F-1$, the expansion $\ln(1+\delta)\approx\delta-\delta^2/2$ turns (13) into $A\delta^2/2$. The stiffness of the radius against relative changes is thus $A$, which grows as $b^2$.

The balance can also be read locally. Widening the hole by $dr$ removes a volume $2\pi r\,dr$ that held the density $w(r)$, and adds an area $2\pi\,dr$. Setting the two energies equal gives

$$w(r_F)=\frac{\gamma}{r_F}. \tag{14}$$

The right side is the capillary pressure of a cylindrical surface, which tends to close the hole. The left side is the driving force per unit area with which strain energy tends to open it.

### Why the square

Equation (14) shows the origin of the power. The strain at the wall is proportional to $b/r$, so the strain energy density is proportional to $b^2/r^2$. The capillary term falls only as $1/r$. Equating $\mu b^2/r^2$ to $\gamma/r$, apart from numerical factors, gives $r\propto\mu b^2/\gamma$.

Dimensional analysis by itself would not suffice. The model contains two lengths, $b$ and $\gamma/\mu$, and dimensions permit $r_F=b\,F(\mu b/\gamma)$ with any function $F$. Linear elasticity supplies the missing information: the Burgers vector enters the energy solely through the product $\mu b^2$. The one length that can be made from $\mu b^2$ and $\gamma$ is their ratio.

A perfect dislocation along the $c$ axis has $b=nc$ with integer $n$. For such dislocations in one crystal, with the same $\mu$ and $\gamma$,

$$r_F(n)=\frac{\mu c^2}{8\pi^2\gamma}\,n^2=n^2\,r_F(1). \tag{15}$$

### Holes of other shapes

Real micropipes may have flat facets, so the square law should be examined without assuming a circle. Let the cross-section be any simply connected hole with a piecewise smooth edge. Its exterior in the complex plane $z=x+iy$ (here $z$ is not the axial coordinate) is the image of $|\zeta|>1$ under a conformal map

$$z=f(\zeta)=s\,\zeta+\frac{c_1}{\zeta}+\frac{c_2}{\zeta^2}+\cdots,\qquad s>0, \tag{16}$$

with the origin chosen to remove the constant term. The length $s$ measures the size of the hole; for a circle, $s=r$.

The displacement $u_z=(b/2\pi)\arg\zeta$ is harmonic, as force balance requires, and rises by $b$ around the hole. On the edge the companion function $\ln|\zeta|$ is constant. By the Cauchy–Riemann relations the normal derivative of $\arg\zeta$ then vanishes, so the edge is free of traction.

Under the map, gradients are divided by $|f'|$ and areas are multiplied by $|f'|^2$, so the integral of the squared gradient keeps its value. For $R$ much larger than the hole, the outer circle corresponds to $|\zeta|\approx R/s$, and the calculation leading to (7) gives

$$E_{\rm el}=A\ln\frac{R}{s}, \tag{17}$$

with corrections that vanish as the ratio of hole size to $R$ goes to zero.

Now let $\gamma$ depend on the orientation of the wall. For a fixed shape the surface energy per length is proportional to size and can be written $sg$, where $g$ depends on the shape and on the surface energies of its faces. The total energy and its minimum over $s$ are

$$E=A\ln\frac{R}{s}+sg,\qquad -\frac{A}{s}+g=0,\qquad s=\frac{A}{g}=\frac{\mu b^2}{4\pi g}. \tag{18}$$

At equilibrium the total wall energy $sg$ equals $A$, whatever the shape. The energy of the best size is $A[\ln(Rg/A)+1]$, so the preferred shape is the one with the smallest $g$. That choice does not involve $b$. Micropipes with different Burgers vectors then have the same equilibrium shape and differ in scale by $b^2$. The square law survives faceting.

If $\gamma$ is the same for all orientations, the circle is the best shape. The perimeter is

$$L=\int_0^{2\pi}|f'(e^{it})|\,dt\ \ge\ \left|\int_0^{2\pi}f'(e^{it})\,dt\right|=2\pi s, \tag{19}$$

because every term of $f'$ except the constant $s$ averages to zero around the circle. Hence $g=\gamma L/s\ge 2\pi\gamma$, and the circle attains the lower limit.

An ellipse with semi-axes $p$ and $q$ is the case $s=(p+q)/2$, $c_1=(p-q)/2$. For $p=2q$, the strain energy was integrated numerically over the region outside the ellipse and the total energy was minimised over its size. The ratio of wall energy to $A$ at the minimum came out as 1.00000, in agreement with (18).

### Radii for rounded SiC parameters

Take $\mu=170$ GPa, $\gamma=2$ J/m$^2$ and $c=1.5$ nm. These are rough values in the regime of the 6H polytype. For $n=10$, $b=15$ nm and

$$r_F=\frac{(170\times10^{9}\ \mathrm{Pa})(15\times10^{-9}\ \mathrm{m})^2}{8\pi^2\,(2\ \mathrm{J/m^2})}
=2.42\times10^{-7}\ \mathrm{m}=242\ \mathrm{nm}. \tag{20}$$

The other radii follow from (15):

| $n$ | $b$ (nm) | $r_F$ (nm) |
|---|---|---|
| 1 | 1.5 | 2.42 |
| 2 | 3.0 | 9.69 |
| 3 | 4.5 | 21.8 |
| 4 | 6.0 | 38.8 |
| 6 | 9.0 | 87.2 |
| 10 | 15.0 | 242 |

Doubling $n$ from 2 to 4 multiplies the radius by four, and the tenfold step from 1 to 10 multiplies it by one hundred. As a test of (10), the strain energy density was integrated numerically and the total energy minimised over $r$ without using the formula for the radius. The resulting radii agree with the table to the digits shown, and a power law fitted to them has exponent 2.00000. This confirms the mathematics of the model. Whether a real micropipe obeys it depends on the four assumptions. They are examined next, except that a dependence of $\gamma$ on the radius or on the strain of the wall is not pursued.

## Where the square law holds and where it fails

The symbols carried over are the Burgers vector $b=nc$, the shear modulus $\mu=c_{44}$, the surface energy $\gamma$, the hole radius $r$ and the outer radius $R$. With $A=\mu b^2/4\pi$, the energy per length is $E=A\ln(R/r)+2\pi\gamma r$. Its minimum lies at $r_F=\mu b^2/(8\pi^2\gamma)$, where $2\pi\gamma r_F=A$ and $E_{\min}=A[\ln(R/r_F)+1]$. The example uses $\mu=170$ GPa, $\gamma=2$ J/m$^2$ and $c=1.5$ nm, which give $r_F=2.42$ nm for $n=1$ and 242 nm for $n=10$. Where an outer radius is needed, $R=10\,000$ nm.

### Strain at the wall

The shear strain is largest at the wall, where it equals $b/(2\pi r_F)$. Inserting the radius,

$$\varepsilon_F=\frac{b}{2\pi}\,\frac{8\pi^2\gamma}{\mu b^2}=\frac{4\pi\gamma}{\mu b}. \tag{21}$$

A larger Burgers vector thus gives a smaller wall strain, because the radius grows faster than $b$. In the example the strain is 9.9% for $n=1$, 4.9% for $n=2$ and 1.0% for $n=10$. Linear elasticity is questionable for the smallest hole and becomes better for larger ones.

A softening shear law gives an idea of the error. Suppose that the energy density is periodic in the shear strain $\varepsilon$, with period one:

$$w=\frac{\mu}{4\pi^2}\left[1-\cos(2\pi\varepsilon)\right],\qquad \varepsilon=\frac{b}{2\pi\rho}. \tag{22}$$

For small strain it reduces to $\mu\varepsilon^2/2$. The strain is still fixed by the displacement $u_z=b\theta/2\pi$, and the local balance $rw(r)=\gamma$ still applies, since it compares the energy of the removed layer with that of the added surface. With $2\pi\varepsilon=b/r$ and $1-\cos x\approx x^2/2-x^4/24$,

$$\gamma=r\,w(r)\approx\frac{\mu b^2}{8\pi^2 r}\left(1-\frac{b^2}{12r^2}\right)
\quad\Longrightarrow\quad
\frac{r}{r_F}\approx1-\frac{b^2}{12\,r_F^2}. \tag{23}$$

Softening lowers the energy stored near the line, so there is less to gain from removing that material and the hole shrinks. Solving the balance with the full cosine changes the radius by $-3.4\%$ for $n=1$, $-0.8\%$ for $n=2$ and $-0.03\%$ for $n=10$, relative to $r_F$. These figures depend on the assumed period: with period 0.6 and the same modulus they become $-10.6\%$ for $n=1$ and $-0.09\%$ for $n=10$. The periodic law is a gauge rather than a calculated property of SiC, but it indicates that nonlinear elastic shear is a minor matter for large micropipes.

Plastic slip is a separate limit. The wall stress $\mu\varepsilon_F=4\pi\gamma/b$ is still 1.7 GPa for $n=10$, and it acts on the basal planes, along which SiC can slip at growth temperature. The stress falls only as $1/\rho$: for $n=10$ it is still 100 MPa at about 4 μm from the line, so slip need not be confined to the neighbourhood of the pipe. Slip can relax part of the strain energy that holds the hole open. The model leaves it out, and its radii are those of a crystal that stays elastic.

Within the model the equilibrium radius grows as the square of the Burgers vector, for faceted holes as well as round ones, and a softening shear law suggests that nonlinear elastic shear matters little for large micropipes. It remains to examine filled cores, splitting of the dislocation, growth and etching, twist and facets, and the comparison with real micropipes.
